\section*{Three-body susceptibilities in the low-energy conductance of the Anderson dot}

\section{Form of the answer}

Consider a dot with one spinful level between two equally coupled leads. Reversing the bias $V$ reverses the current, so $dI/dV$ is even in $V$. If the low-energy expansion is regular, the first corrections are proportional to $T^2$ and $V^2$, with coefficients of dimension $1/\text{energy}^2$. Two kinds of ground-state data can supply this dimension: products of two linear susceptibilities, or single derivatives of them, called three-body susceptibilities.

Symmetry restricts the second kind. A particle--hole transformation reverses the level position measured from the symmetric point and takes the phase shift $\delta$ to $\pi-\delta$. It leaves the conductance and the linear susceptibilities unchanged, but reverses the sign of their derivatives. The prefactor of a three-body term must therefore be odd under $\delta\to\pi-\delta$, and the term disappears at the symmetric point. It remains to find the prefactor, which will be proportional to $\sin2\delta$.

\section{Model and theorem}

Set $\hbar=k_B=e=1$, restoring $2e^2/h$ in the conductance. The dot Hamiltonian is $\sum_\sigma\varepsilon_\sigma n_\sigma+Un_\uparrow n_\downarrow$. Tunnelling conserves spin. The leads are non-interacting, with flat, wide bands; each contributes $\Delta/2$ to the level half-width $\Delta$. Their chemical potentials are $\pm V/2$. From here on $n_\sigma$ denotes the ground-state mean occupation. Define
\begin{equation}
\chi_{\sigma\sigma'}=-\frac{\partial n_\sigma}{\partial\varepsilon_{\sigma'}},\qquad
\chi_{\sigma\sigma'\sigma''}=\frac{\partial\chi_{\sigma\sigma'}}{\partial\varepsilon_{\sigma''}},
\end{equation}
and abbreviate $\chi_1=\chi_{\uparrow\uparrow}$, $\chi_2=\chi_{\uparrow\downarrow}$, $\chi_{111}=\chi_{\uparrow\uparrow\uparrow}$, $\chi_{122}=\chi_{\uparrow\downarrow\downarrow}$, taken at $\varepsilon_\uparrow=\varepsilon_\downarrow=\varepsilon_d$.

The Fermi-liquid assumption is that quasiparticle phase shifts and scattering amplitudes are regular functions of energy and regular functionals of the occupations near the Fermi level.

\paragraph{Theorem.} Under these assumptions, with $\delta=\pi n_\sigma$,
\begin{align}
\frac{dI}{dV}&=\frac{2e^2}{h}\left[\sin^2\delta-c_T(\pi T)^2-c_VV^2+\dots\right],\\
c_T&=\frac{\pi^2}{3}\left[-\cos2\delta\,(\chi_1^2+2\chi_2^2)+\frac{\sin2\delta}{2\pi}(\chi_{111}+\chi_{122})\right],\\
c_V&=\frac{\pi^2}{4}\left[-\cos2\delta\,(\chi_1^2+5\chi_2^2)+\frac{\sin2\delta}{2\pi}(\chi_{111}+3\chi_{122})\right].
\end{align}

\section{Current and distribution}

Let $A(\omega)$ be the dot spectral function per spin and $N(\omega)$ its occupied part. Eliminating the linear equations of lead $\alpha$ leaves an incoming term proportional to $f_\alpha A$ and a decay term proportional to $N$. With half-width $\Delta/2$ per lead and two spins, the current from lead $\alpha$ is $I_\alpha=2\Delta\int(f_\alpha A-N)\,d\omega$. In the steady state $I=I_L=-I_R$, so averaging $I_L$ and $-I_R$ removes $N$:
\begin{equation}
I=\frac{2e}{h}\int(f_L-f_R)\,\mathcal T(\omega)\,d\omega,\qquad \mathcal T=\pi\Delta A .
\end{equation}

The leads enter the dot's own dynamics through $\Delta$ and $f=(f_L+f_R)/2$. Write $f$ as a mixture of sharp steps, $f(\omega)=\langle\theta(\mu-\omega)\rangle$, where $\mu$ has probability density $-f'(\mu)$. A thermal step has variance $\pi^2T^2/3$, and the two lead positions add $V^2/4$:
\begin{equation}
\langle\mu\rangle=0,\qquad \langle\mu^2\rangle=\frac{\pi^2T^2}{3}+\frac{V^2}{4}\equiv\frac{Q}{3},\qquad Q=\pi^2T^2+\tfrac34V^2 .
\end{equation}
For smooth $g$ and $\delta f=f-\theta(-\omega)$,
\begin{equation}
\int g\,\delta f\,d\omega=\Big\langle\int_0^\mu g\,d\omega\Big\rangle=\tfrac12g'(0)\langle\mu^2\rangle+\dots
\end{equation}

\section{Lemma 1: the real phase}

Define $\cot\delta_\sigma(\omega)=[\varepsilon_\sigma+\mathrm{Re}\,\Sigma_\sigma(\omega)-\omega]/\Delta$. Then
\begin{equation}
\delta(\omega)=\delta+\pi\chi_1\omega-\frac{\pi}{2}\chi_{111}\omega^2-\frac{\pi}{6}\chi_{122}Q+\dots \label{phase}
\end{equation}

\paragraph{Friedel's rule.} At $T=V=0$, on the imaginary axis, $G^{-1}=i\omega-\varepsilon_\sigma-\Sigma+i\Delta\,\mathrm{sgn}\,\omega$. For $\omega\ne0$,
\begin{equation}
G=\partial_{i\omega}\ln G^{-1}+G\,\partial_{i\omega}\Sigma .
\end{equation}
The integral of the last term is zero: by parts it becomes $-\int\Sigma\,\partial_{i\omega}G$, the change of the interaction functional when all frequencies of one spin are shifted, and spin-conserving vertices leave that functional unchanged. The argument of $G^{-1}$ is $\pm\pi/2$ at $\pm i\infty$ and $\pm(\pi-\delta_\sigma)$ at $\pm i0$. The logarithm thus contributes $\delta_\sigma/\pi-\frac12$ to $n_\sigma$, and the equal-time convergence factor adds $\frac12$. Hence $n_\sigma=\delta_\sigma(0)/\pi$.

\paragraph{Shift rule.} Spin-$\sigma$ particle number is conserved, and a flat wide band has no edge to mark an energy origin. Moving $\varepsilon_\sigma$, $\mu_\sigma$ and the frequency of spin $\sigma$ by the same amount therefore changes nothing. This holds for each spin separately.

\paragraph{Pauli rule.} The symmetric lead combination that couples to the dot forms one channel per spin. In a large box with level spacing $s$, the phase moves a level by $-s\delta_\sigma/\pi$. These shifts are first derivatives of the energy with respect to occupations. Write the response of the phase as
\begin{equation}
\delta\delta_\sigma(\omega)=\sum_{\sigma'}\int W_{\sigma\sigma'}(\omega,\omega')\,\delta f_{\sigma'}(\omega')\,d\omega'+O(\delta f^2).
\end{equation}
As a second derivative of the energy, $W_{\sigma\sigma}$ is symmetric in its arguments. It vanishes at $\omega=\omega'$, because two quasiparticles of equal spin and energy would be in the same state. A symmetric linear term $a(\omega+\omega')$ must then have $a=0$, so $W_{\sigma\sigma}$ starts at second order in energy. The $\delta f^2$ term at the Fermi level describes a contact of three quasiparticles. With two spin values, at least two of the three are identical, so this contact also vanishes.

\paragraph{Proof of Lemma 1.} Moving the own-spin step from $0$ to $\omega$ changes $\delta_\sigma(\omega)$ at order $\omega^3$, by the Pauli rule. The shift rule and Friedel's rule then give
\begin{equation}
\delta_\sigma(\omega)=\pi n_\sigma(\varepsilon_\sigma-\omega,\varepsilon_{-\sigma})+O(\omega^3)
=\delta+\pi\chi_1\omega-\frac{\pi}{2}\chi_{111}\omega^2+O(\omega^3).
\end{equation}
For a step of the opposite spin at $m$,
\begin{equation}
\delta_\sigma(0)=\pi n_\sigma(\varepsilon_\sigma,\varepsilon_{-\sigma}-m)=\delta+\pi\chi_2m-\frac{\pi}{2}\chi_{122}m^2+\dots
\end{equation}
With no contact term in $\delta f^2$, this must equal $\delta+mW_{\sigma,-\sigma}(0,0)+\frac12m^2\partial_{\omega'}W_{\sigma,-\sigma}(0,0)$. Therefore
\begin{equation}
W_{\sigma,-\sigma}(0,0)=\pi\chi_2,\qquad \partial_{\omega'}W_{\sigma,-\sigma}(0,0)=-\pi\chi_{122}. \label{W}
\end{equation}
For the actual distribution $\int\delta f=0$, and the phase changes by $\frac12(-\pi\chi_{122})\langle\mu^2\rangle=-\pi\chi_{122}Q/6$. This completes (\ref{phase}).

The Pauli cancellation can be seen at order $U^2$. With $\Delta=1$ and $\xi=\varepsilon_d+U/2=0.8$, moving the own-spin step by $0.05$ changes the direct part of the $U^2$ coefficient of $\mathrm{Re}\,\Sigma(0)$ by $-1.9\times10^{-3}$. Exchange cancels it, leaving $-3\times10^{-7}$.

\section{Lemma 2: collisions}

To the required order,
\begin{equation}
\mathcal T(\omega)=\sin^2\delta(\omega)+\frac{\pi^2}{2}\chi_2^2\cos2\delta\,(\omega^2+Q). \label{trans}
\end{equation}

\paragraph{Proof.} Adding one opposite-spin quasiparticle to the box means $\int\delta f=s$. By (\ref{W}) it changes the phase by $\pi\chi_2s$ and the level energy by $M=-s^2\chi_2$. At low energy this is also the matrix element for a collision $\omega+a\to b+c$. Same-spin collisions are of higher order by the Pauli rule. The golden rule, with density of states $1/s$ for each free energy, gives the sum of out- and in-scattering rates as $2\pi M^2P/s^3=2\pi s\chi_2^2P$, where
\begin{equation}
P=\int\!\!\int\!\!\int\delta(\omega+a-b-c)\,[f_a\bar f_b\bar f_c+\bar f_af_bf_c]\,da\,db\,dc,\qquad \bar f=1-f .
\end{equation}

Each $f$ is a mixture of steps, so take fixed steps first. Put $a=\mu_a-x$, $b=\mu_b+y$, $c=\mu_c+z$. The first term needs $x,y,z>0$ with $x+y+z=\Omega$, where $\Omega=\omega+\mu_a-\mu_b-\mu_c$. Its area is $\Omega^2/2$ for $\Omega>0$. The second term gives the same area for $\Omega<0$. Averaging over three independent positions,
\begin{equation}
P=\tfrac12\langle\Omega^2\rangle=\tfrac12(\omega^2+3\langle\mu^2\rangle)=\tfrac12(\omega^2+Q).
\end{equation}

The time between passages of the dot is $2\pi/s$, so the inelastic probability per passage is $w=4\pi^2\chi_2^2P$. The elastic amplitude is $S=1-2i\Delta G=\sqrt{1-w}\,e^{2i\delta(\omega)}$; a small imaginary self-energy does not change its phase at first order. Since $\mathcal T=-\Delta\,\mathrm{Im}\,G=\frac12(1-\mathrm{Re}\,S)$,
\begin{equation}
\mathcal T=\tfrac12\left(1-\sqrt{1-w}\cos2\delta\right)\simeq\sin^2\delta+\frac w4\cos2\delta ,
\end{equation}
which is (\ref{trans}). The sign has a direct reading: collisions lower transmission at resonance, where $\cos2\delta=-1$, and raise it far from resonance.

\section{Proof of the theorem}

With $\sin^2(\delta+\eta)=\sin^2\delta+\eta\sin2\delta+\eta^2\cos2\delta+\dots$, equations (\ref{phase}) and (\ref{trans}) give, apart from a term odd in $\omega$ that averages to zero,
\begin{align}
\mathcal T={}&\sin^2\delta+\pi^2\chi_1^2\cos2\delta\,\omega^2
-\pi\sin2\delta\left(\frac{\chi_{111}}2\omega^2+\frac{\chi_{122}}6Q\right)\nonumber\\
&+\frac{\pi^2}{2}\chi_2^2\cos2\delta\,(\omega^2+Q).
\end{align}

For linear response the weight is $-f'$, so $\langle\omega^2\rangle=\pi^2T^2/3$ and $Q=3\langle\omega^2\rangle$. The correction to $\sin^2\delta$ is
\begin{equation}
\frac{\pi^2T^2}{3}\left[\pi^2\cos2\delta\,(\chi_1^2+2\chi_2^2)-\frac{\pi}{2}\sin2\delta\,(\chi_{111}+\chi_{122})\right],
\end{equation}
where the $2\chi_2^2$ comes from $\frac12(1+3)$. This equals $-c_T(\pi T)^2$.

At $T=0$ the bias window has $\langle\omega^2\rangle=V^2/12$, while $Q=3V^2/4$. Hence the correction to $I/V$, in units of $2e^2/h$, is
\begin{equation}
V^2\left[\pi^2\cos2\delta\left(\frac{\chi_1^2}{12}+\frac{5\chi_2^2}{12}\right)
-\pi\sin2\delta\left(\frac{\chi_{111}}{24}+\frac{\chi_{122}}8\right)\right].
\end{equation}
The corresponding current is cubic in $V$, so differentiation multiplies the bracket by three. The result is $-c_VV^2$. Mixed terms $T^2V^2$ are of fourth order. This proves the theorem.

\section{What the three-body terms require}

Let $\Omega_0$ be the ground-state grand potential. Since $n_\sigma=\partial\Omega_0/\partial\varepsilon_\sigma$, the order of spin indices is immaterial. At zero field spin reversal also gives $\chi_{112}=\chi_{122}$, so moving both levels together yields
\begin{equation}
\chi_{111}+\chi_{122}=\frac{\partial\chi_1}{\partial\varepsilon_d},\qquad
\chi_{111}+3\chi_{122}=\frac{\partial(\chi_1+\chi_2)}{\partial\varepsilon_d}=-\frac1\pi\frac{\partial^2\delta}{\partial\varepsilon_d^2},
\end{equation}
at fixed $U$ and $\Delta$. The new data are gate-voltage slopes of the linear susceptibilities.

The word ``require'' has a precise scope. The ideal model has three parameters, $\varepsilon_d$, $U$ and $\Delta$. Where the map from them to $(\delta,\chi_1,\chi_2)$ can be inverted, a complete solution of the model would also determine the slopes. The Fermi-liquid relations at one point do not.

A wider family shows this at $U=0$. Attach to the dot a side level at energy $E$ with hopping $t$, so that
\begin{equation}
\cot\delta(\omega)=\frac1{\Delta'}\left[\varepsilon'+\frac{t^2}{\omega-E}-\omega\right].
\end{equation}
In units $\Delta=1$, the choices $\Delta'=1+t^2/E^2$ and $\varepsilon'=\xi\Delta'+t^2/E$ reproduce the single level's $\cot\delta(0)=\xi$ and slope $-1$. The curvature differs. For $\xi=0.8$ and $E=t=2$, the single level has $c_T=-0.070$, while the dot with the side level has $c_T=-0.119$. The equal slopes mean that the total charge, on dot and side level together, responds equally at first order to a common shift of all levels. Equal phase and equal linear response in this sense thus coexist with different thermal coefficients.

\paragraph{Limits.} For one level at $U=0$, $\chi_1=\sin^2\delta/(\pi\Delta)$ and $\chi_{111}=-\sin2\delta\sin^2\delta/(\pi\Delta^2)$. The theorem reduces to
\begin{equation}
c_T=\frac{\sin^4\delta}{3\Delta^2}(1-4\cos^2\delta),
\end{equation}
the result of thermally averaging a Lorentzian. Even without interactions the curvature term is needed.

At particle--hole symmetry with frozen charge, $\delta=\pi/2$ and $\chi_2=-\chi_1$. Then $c_T=\pi^2\chi_1^2$ and $c_V=\frac32\pi^2\chi_1^2$: in this Kondo limit one susceptibility sets both coefficients.

The expansion needs $\pi\chi_1T$ and $\pi\chi_1V$ to be small. This is not always enough: when the dot is nearly empty or nearly full, $\chi_1$ is itself small, and $T$ and $V$ must also be small compared with the energy needed to change the dot's charge. In the Kondo regime the expansion fails when the temperature or bias approaches the Kondo scale, however small both are compared with $\Delta$.

\section{A worked dot}

Take $\Delta=1$ meV, $U=1$ meV and $\varepsilon_d=0.3$ meV. The self-energy through $U^2$, expanded at fixed $\xi=\varepsilon_d+U/2=0.8$ meV and inserted in Friedel's rule, gives $\delta=1.026$, $\chi_1=0.2381$ and $\chi_2=-0.0513$ meV$^{-1}$, with $\chi_{111}=-0.2185$ and $\chi_{122}=0.0396$ meV$^{-2}$. Here $\cos2\delta=-0.462$ and $\sin2\delta=0.887$. Thus
\begin{align}
c_T&=3.290\,[0.462(0.0619)+0.1411(-0.1789)]\nonumber\\
&=0.094-0.083=0.011\ \mathrm{meV}^{-2},\\
c_V&=2.467\,[0.462(0.0698)+0.1411(-0.0997)]\nonumber\\
&=0.080-0.035=0.045\ \mathrm{meV}^{-2}.
\end{align}
Omitting three-body terms would make $c_T$ more than eight times too large for these inputs.

The small $c_T$ is a near cancellation and is not well determined by second-order theory: expanding $c_T$ itself and stopping at $U^2$ gives $0.005$ meV$^{-2}$. The same procedure gives $c_V=0.037$ meV$^{-2}$. These differences indicate the size of omitted orders but do not bound them.

The structure of the theorem was tested more sharply, order by order in $U$. With $\Delta=1$ and $\xi=0.8$ fixed, the current integral gives $-0.0695$, $0.0530$ and $0.0220$ for the coefficients of $U^0$, $U^1$ and $U^2$ in $c_T$. The theorem gives the same numbers at this precision; without three-body terms they would be $0.0272$, $0.0431$ and $0.0167$. The numerical output lists the corresponding values for $c_V$.

At $0.5$ K, $(\pi k_BT)^2=0.0183$ meV$^2$, and the quadratic law lowers the conductance by $0.0002$ from $0.731$, in units of $2e^2/h=77.5\ \mu$S. At zero temperature and $0.2$ mV it lowers $dI/dV$ by $0.0018$ in the same units.

\paragraph{Relation to a real device.} These parameters are illustrative values for a strongly coupled dot, not a fit to a particular device. The ratio $U/\Delta=1$ means $U/(\pi\Delta)=0.32$: the dot is open and weakly correlated, outside the Kondo regime. A second orbital 5 meV higher, coupled equally and with the same signs, would raise $G(0)$ from $0.73$ to $0.77$ in a non-interacting estimate. That change far exceeds the thermal correction above. The wide-band assumption needs $\Delta$ to be small compared with the distance from the Fermi level to the nearest band edge. For a lead bandwidth of 100 meV, $\Delta$ is one per cent of the bandwidth. In a GaAs electron gas of density $3\times10^{11}$ cm$^{-2}$, however, the Fermi energy is only about 11 meV, so $\Delta=1$ meV is about a tenth of it and band-edge corrections are correspondingly larger.

Unequal couplings also matter. Let $\alpha=(\Delta_L-\Delta_R)/\Delta$, with $\Delta_{L,R}$ the two contributions to $\Delta$. The mean step moves to $\alpha V/2$, so (\ref{W}) changes the phase by $\pi\chi_2\alpha V/2$. Since $I\propto V\mathcal T$, differentiation doubles the effect and $dI/dV$ gains $\pi\chi_2\alpha V\sin2\delta$, besides an overall factor $1-\alpha^2$. For $\alpha=0.1$ and $0.2$ mV the linear term is $-0.0029$, before that factor, larger in magnitude than the quadratic correction $-0.0018$. Averaging data at $\pm V$ removes the linear term, but not the corrections of order $\alpha^2$. The bias can also move the level through the lead capacitances, which the model leaves out. A shift $\varepsilon_d\to\varepsilon_d+bV$ adds $-2\pi(\chi_1+\chi_2)bV\sin2\delta$ to $dI/dV$ at first order, even for equal tunnel couplings. For $b=0.05$ and $0.2$ mV this is $-0.010$, several times the quadratic correction. Averaging over $\pm V$ removes this linear term too, but not the corrections of order $b^2$ or, when the couplings are also unequal, of order $\alpha b$. Extracting $c_V$ therefore requires both the coupling difference and the bias-induced level shift to be small or separately accounted for.

\section*{Calculated quantities}
\begin{verbatim}
TESTS (units of Delta), columns: order U^0, U^1, U^2
cT from current            -0.06952    0.05299    0.02201
cT formula                 -0.06952    0.05298    0.02200
cT without three-body       0.02721    0.04307    0.01674
cV from current            -0.05214    0.06790    0.02112
cV formula                 -0.05214    0.06789    0.02112
cV without three-body       0.02040    0.03230    0.01486
Friedel rule, largest error per order: 3.4e-09
own-spin shift 0.05: direct part -1.930e-03, total -3.110e-07
collision rate, computed/formula: 1.00017
U=0, same delta and slope: cT single -0.06952, side level -0.11914
side level: energy 2.0, hopping 2.0, X111 -0.28640
single level at U=0: X111 -0.18936
EXAMPLE
Delta 1.00 meV, U 1.00 meV, e_d 0.30 meV
U/(pi Delta) = 0.3183
delta = 1.02558 rad, n per spin = 0.32645
sin(2 delta) = 0.88682, cos(2 delta) = -0.46211
X1 = 0.23806 /meV, X2 = -0.05127 /meV
X111 = -0.21847 /meV^2, X122 = 0.03958 /meV^2
cT = 0.01109 /meV^2, without three-body 0.09415 /meV^2
cV = 0.04488 /meV^2, without three-body 0.07960 /meV^2
cT (pi k)^2 = 0.00081 /K^2
2e^2/h = 77.481 uS, G(0) = 0.73105 x 2e^2/h = 56.643 uS
T = 0.5 K: k T = 0.04309 meV
G(T)/(2e^2/h): quadratic law 0.73085, full integral 0.73082
V = 0.2 mV, T = 0: dI/dV quadratic law 0.72926 x 2e^2/h
(I/V)/(2e^2/h): quadratic law 0.73046, full integral 0.73050
NEGLECTED EFFECTS
cT, cV cut strictly at U^2: 0.00546, 0.03687 /meV^2
second orbital 5 meV higher (rough), equal coupling signs:
  G(0) 0.7311 -> 0.7695 x 2e^2/h
lead bandwidth 100 meV (rough): Delta/bandwidth = 0.010
coupling asymmetry 0.10: linear term in dI/dV at 0.2 mV -0.00286 x 2e^2/h
  and prefactor 1 - asymmetry^2 = 0.9900
\end{verbatim}
